# Line Shape of Conduction-Band-to-Acceptor Luminescence

## A binding energy that comes out 4 meV too small

Take 4H-SiC doped with aluminium at 100 K, with a band gap of 3.28 eV and an acceptor binding energy of 0.20 eV. A conduction electron at rest that falls into the hole on a neutral acceptor emits a photon of 3.0800 eV. Yet the emission line calculated below has its maximum at 3.0843 eV. Reading that maximum as "gap minus binding energy" would give a binding energy of 0.1957 eV. The missing 4.3 meV is \(kT/2\), and it comes from the motion of the electrons.

## Energy balance and assumptions

Let \(E_g\) be the band gap at the temperature of the measurement (not the exciton gap), and \(E_A\) the energy needed to free the hole from the acceptor into the valence band. The acceptor level then lies \(E_A\) above the valence band edge. An electron with kinetic energy \(\varepsilon\) above the conduction band edge drops into this level and emits

\[
\hbar\omega = E_0+\varepsilon,\qquad E_0=E_g-E_A .
\]

If the acceptor has a single (possibly degenerate) ground level, the bound hole has one fixed total energy, already contained in \(E_A\), so it adds no spread. A ground level split by a few meV, as spin–orbit coupling in the valence band can cause, breaks this condition: a second hole level of equal strength 1, 2 or 4 meV higher, thermally occupied at 100 K, moves the maximum from 4.3 to 4.8, 5.4 or 6.8 meV above \(E_0\). The photon energy therefore maps the electron energy directly.

The model assumes the following.

- The electrons are free, in parabolic valleys, and in equilibrium among themselves at temperature \(T\).
- They are nondegenerate: their density \(n\) is far below the effective density of states \(N_c\).
- All neutral acceptors, of density \(N_A^0\), have the same \(E_A\) and emit independently.
- The squared matrix element does not depend on the electron's wave vector. The acceptor is neutral before the transition, so it exerts no long-range Coulomb attraction that would distort the electron wave. The electron still feels the core of the neutral centre and polarizes it, which gives an attraction falling as \(1/r^4\); both are neglected. They need not be negligible: a model potential for a hydrogenic acceptor (static core plus the full or half hydrogenic polarizability, electron mass between \(0.38\) and \(0.6\,m_0\)) lowers the peak at 100 K by roughly 0.1 to 0.6 meV, more than most of the corrections estimated below. The size depends on where the \(1/r^4\) attraction is cut off: with the full polarizability, moving the cutoff from two acceptor radii to 1.5 raises the upper value to 0.9 meV. The form of the cutoff matters too: with a permittivity of 9.7 and these two cutoff radii \(r_c\), the form \([1-e^{-(r/r_c)^6}]/r^4\) gives 0.1 to 0.7 meV and the softer \(1/(r^2+r_c^2)^2\) only 0.05 to 0.4 meV. The same factor lowers the temperature read from the upper tail (fitted between \(2kT\) and \(6kT\)) by 0.2 to 4%, and by up to 7% with the shorter cutoff. The lowering comes from the polarization: the static core alone would raise the peak by up to about 0.1 meV.

## The emission rate of one electron

The coupling to light is \((e/m_0)\,\mathbf A\cdot\mathbf p\). In a medium of refractive index \(n_r\), with dispersion neglected, the emission of one photon into a mode of polarization \(\hat{\mathbf e}\) in a volume \(V_{ph}\) has the squared matrix element

\[
\left(\frac{e}{m_0}\right)^2\frac{\hbar}{2\varepsilon_0 n_r^2\omega V_{ph}}\,|\hat{\mathbf e}\cdot\mathbf p|^2 ,
\]

where \(\mathbf p\) now denotes the momentum matrix element between the band state and the acceptor state. Summing over the two transverse polarizations gives \(|\mathbf p|^2-|\hat{\mathbf Q}\cdot\mathbf p|^2\), and averaging over the photon direction \(\hat{\mathbf Q}\) leaves \(\tfrac23|\mathbf p|^2\). With \(Q=n_r\omega/c\), the number of photon wave vectors per unit energy is

\[
\frac{V_{ph}Q^2}{2\pi^2}\frac{dQ}{d(\hbar\omega)}=\frac{V_{ph}\,n_r^3\omega^2}{2\pi^2\hbar c^3}.
\]

Fermi's golden rule multiplies these pieces by \(2\pi/\hbar\):

\[
A=\frac{2\pi}{\hbar}\,\frac{e^2\hbar}{2\varepsilon_0m_0^2n_r^2\omega}\,\frac{2|\mathbf p|^2}{3}\,\frac{n_r^3\omega^2}{2\pi^2\hbar c^3}
=\frac{n_r e^2\omega|\mathbf p|^2}{3\pi\varepsilon_0\hbar m_0^2c^3}.
\]

A direct sum over the photon modes of a cube of side 8 μm, with \(n_r=2.7\) and wave numbers within 5% of resonance, gave 1.0023 times this formula.

A band state normalized in a crystal of volume \(V\) has an amplitude proportional to \(V^{-1/2}\) at the acceptor. Hence \(|\mathbf p|^2\propto1/V\), and we may write \(A=B/V\). The coefficient \(B\), in m³/s, contains the averages over spin and over the acceptor's internal states. It is proportional to \(\omega\), but \(\omega\) changes little across the line, so \(B\) is first held at its value there.

## Summing over the electrons

There are \(N_A^0V\) acceptors. The photon rate per crystal volume and per photon energy is

\[
R(\hbar\omega)=\frac1V\sum_{\text{states}}f\,(N_A^0V)\frac BV\,\delta(\hbar\omega-E_0-\varepsilon_{\text{state}})
=BN_A^0\,g(\varepsilon)f(\varepsilon),
\]

where \(f\) is the occupation and \(g\) the density of states per volume. The line is thus a picture of the occupied conduction states.

For an ellipsoidal valley, with \(\mathbf q\) measured from its minimum,

\[
\varepsilon=\frac{\hbar^2}{2}\left(\frac{q_1^2}{m_1}+\frac{q_2^2}{m_2}+\frac{q_3^2}{m_3}\right).
\]

Set \(q_i=\sqrt{m_i/m_d}\,s_i\) with \(m_d=(m_1m_2m_3)^{1/3}\). The Jacobian is \(\sqrt{m_1m_2m_3/m_d^3}=1\), and \(\varepsilon=\hbar^2s^2/2m_d\) is spherical. For \(M\) valleys and two spins,

\[
g=\frac{2M}{(2\pi)^3}\,4\pi s^2\frac{ds}{d\varepsilon},\qquad
s^2\frac{ds}{d\varepsilon}=\frac{2m_d\varepsilon}{\hbar^2}\cdot\frac{1}{2\hbar}\sqrt{\frac{2m_d}{\varepsilon}}
=\frac{(2m_d)^{3/2}\sqrt\varepsilon}{2\hbar^3},
\]

so that

\[
g(\varepsilon)=C\sqrt\varepsilon,\qquad C=\frac{M(2m_d)^{3/2}}{2\pi^2\hbar^3}.
\]

Anisotropic masses change the constant \(C\), not the square root.

With the chemical potential \(\mu\) measured from the band edge, \(f=e^{(\mu-\varepsilon)/kT}\). The density fixes \(\mu\):

\[
n=Ce^{\mu/kT}\int_0^\infty\!\sqrt\varepsilon\,e^{-\varepsilon/kT}d\varepsilon
=Ce^{\mu/kT}\,\frac{\sqrt\pi}{2}(kT)^{3/2}\equiv N_c\,e^{\mu/kT}.
\]

Eliminating \(Ce^{\mu/kT}\) gives the line shape

\[
\boxed{R=BnN_A^0\,\frac{2}{\sqrt\pi}\,\frac{\sqrt\varepsilon\,e^{-\varepsilon/kT}}{(kT)^{3/2}},\qquad \varepsilon=\hbar\omega-(E_g-E_A)>0,}
\]

and \(R=0\) for \(\varepsilon<0\). Its integral over energy is \(BnN_A^0\), the total rate of this transition per crystal volume.

The electron sum can also be done state by state. For one valley with masses 0.6, 0.3 and 0.3 \(m_0\), in a periodic cube of side 500 nm at 100 K, about 2.19 million orbital states lie below \(12kT\). Their Boltzmann-weighted histogram between 0.2 and \(6kT\), fitted to \(\varepsilon^a e^{-b\varepsilon/kT}\), gave \(a=0.502\) and \(b=1.001\), hence a maximum at \(0.502\,kT\).

## Maximum, mean and width

For \(\varepsilon>0\),

\[
\frac{d\ln R}{d\varepsilon}=\frac1{2\varepsilon}-\frac1{kT}.
\]

This is positive below \(\varepsilon=kT/2\) and negative above it. There is one maximum, at

\[
\hbar\omega_{\max}=E_g-E_A+\frac{kT}{2}.
\]

At threshold there are no states to emit from; far above it the states are empty. The maximum is the compromise. It is not the mean, which lies higher because of the long upper tail:

\[
\langle\varepsilon\rangle=kT\,\frac{\Gamma(5/2)}{\Gamma(3/2)}=\frac32kT .
\]

For the half-height points put \(x=\varepsilon/kT\). Then \(\sqrt x\,e^{-x}=\tfrac12\sqrt{1/2}\,e^{-1/2}\). Squaring gives \(xe^{-2x}=1/(8e)\), and multiplying by \(-2\) gives

\[
(-2x)e^{-2x}=-\frac1{4e}\quad\Rightarrow\quad x=-\tfrac12W\!\left(-\frac1{4e}\right),
\]

where \(W\) is the Lambert function, the inverse of \(we^w\). Its two real branches give \(x=0.0509\) and \(x=1.8463\), a full width of \(1.795\,kT\).

The upper tail measures the electron temperature, provided the square root is divided out: \(\ln(R/\sqrt\varepsilon)\) has slope \(-1/kT\). The slope of \(\ln R\) itself at \(\varepsilon=4kT\) is \(1/(8kT)-1/kT=-7/(8kT)\), which would suggest a temperature too high by a factor 8/7.

## The numbers at 100 K

Here \(kT=8.617\) meV, so

\[
\hbar\omega_{\max}=3.2800-0.2000+0.0043=3.0843\ \text{eV},
\]

or 401.98 nm in vacuum. The half-height points lie 0.44 and 15.91 meV above threshold. The width is 15.47 meV, or 2.0 nm. Relative to the maximum, the height is 0.67 at \(0.1kT\), 0.86 at \(kT\), 0.45 at \(2kT\) and 0.09 at \(4kT\). The lower edge is much steeper than the upper one. The decimals follow the chosen inputs; the rough gap and binding energy do not fix the absolute position to a meV.

## Slowly varying factors

Suppose \(R\) is multiplied by a smooth factor whose logarithm has slope \(\beta\) near the peak. The condition becomes

\[
\frac1{2\varepsilon}-\frac1{kT}+\beta=0,\qquad
\varepsilon=\frac{kT/2}{1-\beta kT}\approx\frac{kT}{2}+\frac{\beta(kT)^2}{2},
\]

to first order in \(\beta kT\).

**Photon energy.** A factor \((\hbar\omega)^s\) has \(\beta\approx s/E_0\). With a constant momentum matrix element, the photon rate per energy has \(s=1\) and the power per energy \(s=2\). Plotting per wavelength \(\Lambda\) brings in \(|d(\hbar\omega)/d\Lambda|=hc/\Lambda^2\propto(\hbar\omega)^2\), which adds 2 to \(s\). For \(s=1\) the shift is

\[
\frac{(8.617\ \text{meV})^2}{2\times3080\ \text{meV}}=0.012\ \text{meV},
\]

and for \(s=4\) it is 0.049 meV. Freezing \(\omega\) is harmless here.

**Matrix element in a direct gap.** For a hydrogenic acceptor with envelope \(e^{-r/a}\) and \(a=\hbar/\sqrt{2m_hE_A}\), the overlap with a plane wave is

\[
\frac{4\pi}{k}\int_0^\infty re^{-r/a}\sin kr\,dr=\frac{8\pi a^3}{(1+k^2a^2)^2}.
\]

With a constant interband element, the rate carries the factor \((1+k^2a^2)^{-4}\). Since \(k^2a^2=(m_e/m_h)(\varepsilon/E_A)\), the slope is \(\beta\approx-4m_e/(m_hE_A)\), and the peak moves down by about \(2(m_e/m_h)(kT)^2/E_A\). If our material had a direct gap, with \(E_A\), \(m_h=m_0\) and \(m_e=m_d\) held fixed, maximizing the full expression would give a shift of \(-0.26\) meV. The envelope is itself a model: with \(m_h=m_0\) and a permittivity of 9.7 the hydrogenic binding would be 145 meV, not 200 meV. More compact envelopes \(r^{\nu-1}e^{-r/a}\) give \(-0.24\) meV for \(\nu=0.85\) and \(-0.14\) meV for \(\nu=0\).

**Matrix element in an indirect gap.** 4H-SiC has an indirect gap, with valleys at wave vectors \(\mathbf k_0\) on the zone boundary. In the no-phonon line the acceptor supplies the momentum. If its envelope is used even at \(\mathbf k_0\), the factor is \(\Phi=(1+K^2a^2)^{-4}\) with \(\mathbf K=\mathbf k_0+\mathbf q\). States \(\mathbf q\) and \(-\mathbf q\) have equal energy, so the linear term of the expansion in \(\mathbf q\) cancels. In the quadratic term, the average over the energy ellipsoid is \(\langle q_iq_j\rangle=\delta_{ij}\,2m_i\varepsilon/3\hbar^2\), so

\[
\beta=\sum_i\frac{m_i}{3\hbar^2}\,\frac{\partial_i^2\Phi}{\Phi}\bigg|_{\mathbf k_0}.
\]

For \(k_0a\gg1\), \(\Phi\propto K^{-8}\). The second derivatives divided by \(\Phi\) are then \(72/k_0^2\) along \(\mathbf k_0\) and \(-8/k_0^2\) across it, and

\[
\beta\approx\frac{8(9m_1-m_2-m_3)}{3\hbar^2k_0^2}.
\]

In the example \(a=0.436\) nm and \(k_0=11.78\) nm⁻¹, so \(k_0a=5.14\). The full average gives a shift of \(+0.04\) meV. This is an order of magnitude only. An envelope function is not reliable at such short wavelengths. Moreover, on the zone boundary \(\mathbf k_0\) and \(-\mathbf k_0\) differ by a reciprocal lattice vector, so the amplitude at \(\mathbf q-\mathbf k_0\) is as large as the one kept here. Adding the two with equal sign halves the shift to \(+0.02\) meV; with opposite sign the element vanishes at the valley minimum, which is the case treated next. The long \(c\) axis of 4H-SiC also brings in components displaced by \(\pm2\pi/c\approx\pm6.2\) nm⁻¹, whose envelope amplitude is 0.62 of the one kept. For trial weights away from cancellation they put the shift between \(-0.015\) and \(+0.04\) meV, so even its sign is open. This range is not a bound. Near a relative weight of \(-0.81\) the amplitudes cancel at the valley minimum. With \(\pm\mathbf k_0\) added with equal sign, the shift is about \(+0.1\) meV at \(-0.75\), of order \(+1\) meV at \(-0.80\) and \(-0.4\) meV at \(-0.82\); with \(\mathbf k_0\) alone it is \(+0.4\) and \(+7\) meV at the first two weights. Exact cancellation gives the cases treated next, a maximum near \(5kT/2\) and \(3kT/2\) respectively.

**A forbidden transition.** If symmetry makes the matrix element vanish at the valley minimum, its leading term is generally linear in \(\mathbf q\), and its averaged square is proportional to \(\varepsilon\). Then \(R\propto\varepsilon^{3/2}e^{-\varepsilon/kT}\), and \(3/(2\varepsilon)=1/kT\) puts the maximum at \(3kT/2\). If the linear term vanishes as well, a quadratic one gives \(5kT/2\). The result \(kT/2\) therefore needs a matrix element that is finite at the band edge.

## Dense electrons

With the Fermi–Dirac occupation, \(d\ln f/d\varepsilon=-(1-f)/kT\), and the maximum obeys

\[
\varepsilon(1-f)=\frac{kT}{2}.
\]

Since \(1-f<1\), the peak lies above \(kT/2\). For small \(f\) the shift is approximately

\[
\frac{kT}{2}\,f\approx\frac{kT}{2}\,\frac{n}{N_c}\,e^{-1/2}.
\]

For \(n=10^{15}\) cm⁻³ and \(N_c=3.37\times10^{18}\) cm⁻³ this is \(4.309\times2.97\times10^{-4}\times0.607=0.0008\) meV. A 10% increase of the peak offset requires \(f=1/11\) at \(\varepsilon=0.55kT\), which corresponds to \(n=5.5\times10^{17}\) cm⁻³.

In the opposite limit, \(\mu\gg kT\), the same condition can be rearranged as

\[
\varepsilon=\mu-kT\ln\!\left(\frac{2\varepsilon}{kT}-1\right).
\]

The maximum then sits a few \(kT\) below the chemical potential, a distance that grows only logarithmically: \(2.6\,kT\) at \(\mu=10\,kT\) (here \(n\approx8\times10^{19}\) cm⁻³) and \(4.3\,kT\) at \(\mu=40\,kT\), or 26% and 11% of \(\mu\). The maximum follows mainly the density rather than the temperature. These values illustrate the formula rather than 4H-SiC. \(40\,kT\) is 345 meV (\(n\approx6\times10^{20}\) cm⁻³), more than \(E_A\) and above the second conduction band near 0.12 eV. At \(\mu=10\,kT\) and \(40\,kT\) the static screening wave number times the acceptor radius is about 0.7 and 1.0, so a fixed \(E_A\) cannot be assumed. Changes of the gap and of \(E_A\) caused by the dense electrons themselves are left out. In the Debye picture each free charge is lowered by half the Coulomb energy at the screening length, 1.1 meV at \(10^{15}\) cm⁻³. The gap and \(E_A\) then both fall by about 2.2 meV, and for a hydrogenic acceptor in the statically screened potential these changes cancel in \(E_0\) to about 0.01 meV. At \(5.5\times10^{17}\) cm⁻³ the same picture gives about 25 meV per charge and a net lowering of \(E_0\) near 6 meV. There, however, only 0.06 electrons lie in a screening sphere, so the Debye picture overestimates the effect (a classical one-component plasma gives about 15 meV per charge) and these numbers are orders of magnitude only.

## Broadening

Let the threshold be spread by a Gaussian of rms width \(\sigma\ll kT/2\). The broadened line near its peak is \(R+\tfrac12\sigma^2R''\), so its maximum moves by

\[
\delta=-\frac{\sigma^2R'''}{2R''}.
\]

At the original peak the first derivative of \(\ln R\) vanishes. Therefore \(R''/R=-1/(2\varepsilon^2)=-2/(kT)^2\) and \(R'''/R=1/\varepsilon^3=8/(kT)^3\), and

\[
\delta=\frac{2\sigma^2}{kT}.
\]

The shift is upward because the line falls more slowly on its upper side. For an assumed \(\sigma=2\) meV the formula gives 0.93 meV. The numerical convolution gives 1.01 meV, since \(\sigma\) is no longer very small beside 4.3 meV.

## Heating can move the peak down

The offset \(kT/2\) grows by \(k/2=0.043\) meV/K, but the gap shrinks. Use the Varshni form \(E_g(T)=E_g(0)-\alpha T^2/(T+\theta)\), with the rough values \(\alpha=6.5\times10^{-4}\) eV/K and \(\theta=1300\) K, and hold \(E_A\) fixed. At 100 K the shrinkage rate is

\[
\frac{\alpha T(T+2\theta)}{(T+\theta)^2}=\frac{6.5\times10^{-4}\times100\times2700}{1400^2}\ \text{eV/K}=0.0895\ \text{meV/K}.
\]

The peak therefore drifts by \(-0.0465\) meV/K. In this model it rises on heating up to about 45 K and falls above that. These two numbers belong to the Varshni form, which is unreliable at low temperature. Single-oscillator Bose–Einstein forms with the same gap drop at 300 K and phonon temperatures of 400 to 800 K put the turning point between 80 and 126 K and the drift at 100 K between \(-0.035\) and \(+0.030\) meV/K, so for the real crystal even the sign at 100 K is not settled by these inputs. A measured downward drift does not contradict the \(kT/2\) law, which fixes the peak relative to \(E_g(T)-E_A\).

## Neighbouring lines and the real material

Electrons bound to donors also recombine with acceptor holes. Both centres are then left ionized, and their attraction at distance \(r\) adds to the photon energy:

\[
\hbar\omega_{\text{pair}}=E_0-E_D+\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}.
\]

For a donor binding energy \(E_D=60\) meV, \(\varepsilon_r=9.7\) and a typical distance of 28.8 nm (donor density \(10^{16}\) cm⁻³), the emission lies \(60-5.2=54.8\) meV below the free-electron threshold. Pairs that far apart are practically dark, however. With the same matrix element a pair emits at the rate \(B|\psi_D(r)|^2=Be^{-2r/a_D}/(\pi a_D^3)\), with \(a_D=\hbar/\sqrt{2m_dE_D}=1.3\) nm. At 28.8 nm this is about \(10^{-14}\) of the free-electron rate \(Bn\), and the two rates are equal at 7.7 nm. With the anisotropic masses in three valleys, the direction averages are \(2\times10^{-13}\) and 8.0 nm. If ionized acceptors recapture holes slowly, the pair band peaks near that distance, about 40 meV below threshold, clear of a line 15 meV wide and with about 2% of the emission. If they recapture holes faster than close pairs emit, the weight per energy \(r^4e^{-2r/a_D}\) peaks at \(r=2a_D\). The point-charge formula then puts this maximum within a few meV of threshold, on top of the line. It fails at such distances: about 70% of the pair weight lies inside 2.5 nm, where it gives energies above the free-electron threshold, so position and height are indicative only. At this \(n\) and \(T\) only about 40 to 65% of the donors hold an electron (level degeneracy 2 or 6). The estimate then gives a height 0.7 to 1.2 times that of the line and a total pair emission about 4 to 6.5 times larger. A replica in which a phonon of about 77 meV is also emitted has its maximum at 3.0073 eV. It keeps the same shape if the coupling is constant and the phonon energy is fixed. Its upper tail still has 0.285 of its maximum height 54.8 meV below threshold and 0.07 at 40 meV below, so it reaches into the low-energy side of the pair band. The tail also lies under the no-phonon maximum and pulls it down. For a replica as strong as the no-phonon line the shift at 100 K is only \(-0.002\) meV, but trial phonon energies of 46 and 33 meV give \(-0.06\) and \(-0.24\) meV.

The gap, masses and aluminium binding energy used here are rough typical values for 4H-SiC; the electron density depends on the excitation and was chosen. In real crystals the acceptors need not be identical, because aluminium can occupy inequivalent lattice sites and strain varies from place to place. If the resulting spread is Gaussian with 2 meV rms and all sites hold a hole, the peak offset rises from 4.3 to 5.3 meV. If the holes fill only part of the sites thermally, they favour the deeper ones, and the offset is 5.1 meV at half filling and 4.9 meV at low filling. Sites whose energies differ by more than this need a sum of separate lines. Under strong excitation the electrons may also be hotter than the lattice; \(T\) in \(kT/2\) is then the electron temperature, while the gap follows the lattice. At room temperature the ideal offset would be three times larger, about 13 meV, or 6% of the binding energy used here. The neglected factors grow faster than \(T\): at 300 K the model potential of the neutral centre lowers the peak by about 0.4 to 3 meV (nearly 5 meV with the shorter cutoff), and an assumed nonparabolicity of 0.3 eV⁻¹ raises it by 0.25 meV. Replica tails matter as much: at 300 K a 77 meV replica as strong as the no-phonon line lowers the peak by 1.4 meV (3.7 meV if three times as strong), and one at 33 to 46 meV lowers it by 3 to 4 meV. The remaining values are listed in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough, 4H-SiC:Al)
temperature = 100 K
gap = 3.28 eV, acceptor binding = 0.20 eV
electron masses = [0.6 0.3 0.3] m0, valleys = 3
hole mass = 1.0 m0, lattice a = 0.308 nm
electron density = 1.0e+15 cm^-3
refractive index = 2.7, permittivity = 9.7
IDEAL LINE
kT = 8.617 meV, kT/2 = 4.309 meV
threshold Eg-EA = 3.0800 eV
peak energy = 3.0843 eV
peak vacuum wavelength = 401.98 nm
mean energy above threshold = 12.93 meV
half-height points = 0.0509, 1.8463 kT
half-height points = 0.44, 15.91 meV
full width = 1.7954 kT = 15.47 meV
full width in wavelength = 2.01 nm
height at 0.1 kT (0.86 meV) = 0.667
height at 0.5 kT (4.31 meV) = 1.000
height at 1.0 kT (8.62 meV) = 0.858
height at 2.0 kT (17.23 meV) = 0.446
height at 4.0 kT (34.47 meV) = 0.085
EA if peak read as Eg-EA = 0.1957 eV
STATE-SUM AND MODE-SUM TESTS
electron states summed = 2193326
fitted exponent = 0.502, fitted slope = 1.001 /kT
fitted peak = 0.502 kT
photon mode sum / rate formula = 1.0023
PEAK SHIFTS FROM NEGLECTED EFFECTS
photon factor E^1: +0.0121 meV
photon factor E^2: +0.0242 meV
photon factor E^3: +0.0364 meV
photon factor E^4: +0.0487 meV
acceptor radius = 0.436 nm, k0 = 11.78 nm^-1
k0 times radius = 5.14
matrix element, valley at k0: +0.0417 meV
matrix element, if gap were direct: -0.262 meV
Nc = 3.37e+18 cm^-3, n/Nc = 2.97e-04
degeneracy: +0.00078 meV
density for 10% rise of kT/2 = 5.51e+17 cm^-3
broadening rms 2.0 meV: +1.010 meV
TEMPERATURE AND NEIGHBOURS
Varshni: 6.5e-04 eV/K, 1300 K (rough)
thermal rise k/2 = 0.0431 meV/K
gap shrinkage rate = 0.0895 meV/K
net peak drift = -0.0465 meV/K
peak energy turns over at 45.4 K
second band 0.12 eV up, Boltzmann = 9.0e-07
donor: 60 meV, 1e+16 cm^-3
pair distance = 28.8 nm
pair Coulomb energy = 5.16 meV
pair band below threshold by 54.8 meV
replica peak (77 meV phonon) = 3.0073 eV
```
